# Optical force between coupled waveguides from photon number and field stress

Suppose a laser of fixed frequency \(\omega\) feeds two parallel waveguides, and we seek the force between them from the stored energy \(N\hbar\omega\). With the photon number \(N\) and the laser frequency both held fixed, this energy does not depend on the separation \(g\), and its derivative predicts no force. Yet in the example below, where the guides are modelled as slabs, they attract with about 0.88 nN. The mistake lies in what is held fixed: when an isolated pair of guides moves, its light changes frequency.

## The statement and its conditions

The guides are lossless, uniform along \(z\), and move rigidly. Let \(\omega(g,k)\) be the angular frequency of one guided mode with wavevector \(k\), and \(U=N\hbar\omega\) its energy in length \(L\). A positive force \(F\) increases \(g\), so it is a repulsion. We shall show that

\[
F=-N\hbar\left(\frac{\partial\omega}{\partial g}\right)_k
=-\frac{U}{\omega}\left(\frac{\partial\omega}{\partial g}\right)_k ,
\qquad
\frac{F}{L}=\frac{P}{c}\left(\frac{\partial n_{\rm eff}}{\partial g}\right)_\omega ,
\]

where \(P\) is the guided power, \(n_{\rm eff}=k/k_0\) and \(k_0=\omega/c\).

The wavevector stays fixed during the motion because the structure remains uniform along \(z\). In a closed ring of fixed length, \(k\) is set by a whole number of wavelengths.

## First derivation: photon number

**The field as oscillators.** Expand the vector potential in fixed functions with amplitudes \(a\), in the gauge without scalar potential. With constants absorbed into the matrices, the energy of the nondispersive system is

\[
H=\tfrac12\pi^{T}\varepsilon^{-1}\pi+\tfrac12a^{T}Ka .
\]

The first term is electric and the second magnetic. The momentum \(\pi\) represents \(-D\), and the symmetric matrix \(\varepsilon(g)\) represents the permittivity. The matrix \(K\) comes from the curls and does not depend on \(g\). A travelling wave consists of two such standing waves, a quarter wavelength and a quarter cycle apart, so it suffices to treat one.

Hamilton's equations are \(\dot a=\varepsilon^{-1}\pi\) and \(\dot\pi=-Ka\). At fixed \(g\), a mode \(a=v\,q_0\cos\omega t\) therefore obeys

\[
Kv=\omega^2\varepsilon v .
\]

**Change of frequency.** Differentiate with respect to \(g\) at fixed \(k\), with a prime for the derivative, and multiply by \(v^T\) from the left. The terms containing \(v'\) combine to \(v^T(K-\omega^2\varepsilon)v'\), which vanishes because the matrices are symmetric. What remains is

\[
0=2\omega\omega'\,v^T\varepsilon v+\omega^2v^T\varepsilon'v
\quad\Rightarrow\quad
\frac{\omega'}{\omega}=-\frac{v^T\varepsilon'v}{2\,v^T\varepsilon v}.
\]

**Change of energy.** Along the motion, \(H\) changes only through its explicit dependence on time, since the other terms cancel by Hamilton's equations. From \(d(\varepsilon^{-1})/dt=-\varepsilon^{-1}\dot\varepsilon\varepsilon^{-1}\),

\[
\frac{dH}{dt}=-\tfrac12\pi^T\varepsilon^{-1}\dot\varepsilon\,\varepsilon^{-1}\pi
=-\tfrac12\dot a^T\dot\varepsilon\,\dot a .
\]

For slow motion we insert the mode and average over a cycle. The average of \(\sin^2\omega t\) is \(1/2\), and the mode energy is \(U=\tfrac12\omega^2q_0^2\,v^T\varepsilon v\). Hence

\[
\frac{dU}{dt}=-\tfrac14\omega^2q_0^2\,v^T\dot\varepsilon v
=-\frac U2\frac{v^T\dot\varepsilon v}{v^T\varepsilon v}
=U\frac{\dot\omega}{\omega}.
\]

Thus \(d(U/\omega)/dt=0\) at leading order in the slowness, and \(N=U/\hbar\omega\) is an adiabatic invariant.

A moving dielectric also adds to \(H\) a term proportional to its speed and to the transverse part of \(D\times B\). In the TE modes treated below, the two fields that form this part are a quarter cycle out of phase, so its average vanishes at first order in the speed.

**Work.** When the separation changes by \(dg\), the field does work \(F\,dg\) on the guides. No other energy leaves, so

\[
F\,dg=-dU=-N\hbar\,d\omega ,
\]

which is the first result.

**Fixed laser frequency.** On a line of constant \(\omega(g,k)\),

\[
0=\left(\frac{\partial\omega}{\partial g}\right)_k+v_g\left(\frac{\partial k}{\partial g}\right)_\omega ,
\qquad v_g=\left(\frac{\partial\omega}{\partial k}\right)_g .
\]

The guided energy travels at the group velocity, so \(U/L=P/v_g\). Substitution gives

\[
\frac FL=-\frac{P}{\omega v_g}\left(\frac{\partial\omega}{\partial g}\right)_k
=\frac P\omega\left(\frac{\partial k}{\partial g}\right)_\omega
=\frac Pc\left(\frac{\partial n_{\rm eff}}{\partial g}\right)_\omega .
\]

The last step uses \(k=n_{\rm eff}\,\omega/c\) at constant \(\omega\).

**Slow and sudden change.** A time-domain field calculation shows what slowness does. For the slab pair of the example, the gap in the permittivity profile was widened from 100 to 300 nm at fixed \(k\), which raises the mode frequency by 4.42 %. The moving-medium term was left out.

- Over 60 optical periods, the energy rose by 4.42 % and \(U/\omega\) changed by less than 0.01 %.
- Over 0.02 period, starting when the electric field was zero, the total energy rose by only about 1 %. Divided by the lowest mode frequency, it fell by more than 3 %.

The sudden case is a switch of permittivity, not a possible motion of matter. It shows that the invariance is not an identity.

## Second derivation: stress of the field

Now hold the guides still and calculate the momentum delivered to one of them. Take slabs that are uniform in \(y\) and \(z\), with any permittivity profile \(\varepsilon(x)\) inside each and vacuum elsewhere. The TE field is \(E_y={\rm Re}\,[E(x)e^{i(kz-\omega t)}]\) with real \(E\), and here a prime means \(d/dx\). The mode equation is

\[
E''=(k^2-k_0^2\varepsilon)E .
\]

**The stress in vacuum.** Faraday's law gives the complex amplitudes \(H_x=-kE/(\omega\mu_0)\) and \(H_z=-iE'/(\omega\mu_0)\). The time-averaged normal stress is

\[
T=\tfrac14\left(-\varepsilon_0E^2+\mu_0|H_x|^2-\mu_0|H_z|^2\right)
=\frac{\varepsilon_0}{4k_0^2}\left(\kappa^2E^2-E'^2\right),
\quad \kappa^2=k^2-k_0^2 .
\]

Beyond the right slab \(E'=-\kappa E\), so \(T=0\) there. The force per area on the right slab is the stress on its outer side minus that on its gap side:

\[
f=0-T_{\rm gap}=-T_{\rm gap}.
\]

**The stress as an integral over the slab.** Multiply the mode equation by \(2E'\) and collect derivatives:

\[
\frac{d}{dx}\left(E'^2-k^2E^2+k_0^2\varepsilon E^2\right)=k_0^2\frac{d\varepsilon}{dx}E^2 .
\]

In vacuum the bracket equals \(-4k_0^2T/\varepsilon_0\). Integrating from a point in the gap through the right slab to infinity gives

\[
\int_R\frac{d\varepsilon}{dx}E^2dx=\frac{4T_{\rm gap}}{\varepsilon_0}.
\]

At a sharp face \(d\varepsilon/dx\) is a delta function. The integral is still defined, since \(E\) is continuous.

**Fixed wavevector.** Moving the right slab by \(dg\) changes the profile by \(\partial\varepsilon/\partial g=-d\varepsilon/dx\) on that slab. Differentiate the mode equation with respect to \(g\) at fixed \(k\), multiply by \(E\) and integrate. The terms with \(\partial E/\partial g\) vanish after two partial integrations, and for nondispersive material

\[
0=2k_0\frac{\partial k_0}{\partial g}\int\varepsilon E^2dx
-k_0^2\int_R\frac{d\varepsilon}{dx}E^2dx .
\]

The electric energy per area is \(\tfrac14\varepsilon_0\int\varepsilon E^2dx\). The magnetic energy is equal to it, as follows on multiplying the mode equation by \(E\) and integrating. The total is therefore \(u=\tfrac12\varepsilon_0\int\varepsilon E^2dx\), and

\[
\frac1\omega\left(\frac{\partial\omega}{\partial g}\right)_k
=\frac{4T_{\rm gap}/\varepsilon_0}{2\int\varepsilon E^2dx}
=\frac{T_{\rm gap}}{u}
\quad\Rightarrow\quad
f=-\frac u\omega\left(\frac{\partial\omega}{\partial g}\right)_k .
\]

This is the first result per unit area.

**Fixed frequency.** The same differentiation at fixed \(k_0\) gives

\[
2k\frac{\partial k}{\partial g}\int E^2dx=-k_0^2\,\frac{4T_{\rm gap}}{\varepsilon_0}.
\]

The power per unit height is \(p=\frac{k}{2\omega\mu_0}\int E^2dx\). Solving for \(f=-T_{\rm gap}\) and using \(\varepsilon_0\mu_0=1/c^2\),

\[
f=\frac{\varepsilon_0k}{2k_0^2}\frac{\partial k}{\partial g}\int E^2dx
=\frac p\omega\left(\frac{\partial k}{\partial g}\right)_\omega .
\]

Only the permittivity at the operating frequency enters, so the power form also holds for dispersive, lossless slabs.

## What each derivation assumes

The first derivation requires a closed, lossless system, one mode that does not mix with others, and slow motion. In return it needs no field profile: \(\omega(g,k)\) suffices for any cross-section. With material dispersion, \(U\) must include the dispersive field energy.

The second derivation requires a steady field around guides at rest. It uses neither photons nor an adiabatic process, so a laser may replace photons while the force is measured. As written, it covers TE modes of slabs. It also shows where the force comes from: the stress in the gap.

They agree because the force depends on the field present now, not on how its photons will be replenished. Constant \(N\) is a condition on the imagined displacement used to calculate the force. It need not hold in the experiment.

For TM modes and dispersive slabs, the agreement was tested numerically with the slab pair of the example. Eight cases combined TE and TM, even and odd, and core-index slopes \(dn/dk_0\) of 0 and 0.02 µm. Force from stress and force from the mode derivatives differed by at most \(5\times10^{-6}\), relative to the force from stress.

## Sign and range for two equal slabs

Let each slab have width \(w\) and index \(n\), and put \(x=0\) at the centre of the gap. The gap field is \(A\cosh\kappa x\) for the even mode and \(A\sinh\kappa x\) for the odd one. Since \(\cosh^2-\sinh^2=1\),

\[
f=\mp\frac{\varepsilon_0}{4}\frac{\kappa^2}{k_0^2}A^2 ,
\]

with the upper sign for even. Even TE modes attract and odd TE modes repel at every gap where they are guided.

In the right slab the field is proportional to \(\cos h(x-x_0)\), with \(h^2=n^2k_0^2-k^2\). Matching \(E'/E\) at the inner and outer faces gives

\[
h\tan h(x_0-g/2)=\kappa t,\qquad h\tan h(g/2+w-x_0)=\kappa ,
\]

where \(t=\tanh(\kappa g/2)\) for even and \(\coth(\kappa g/2)\) for odd modes. Adding the two phases gives, for the lowest mode of each parity (a higher mode adds a multiple of \(\pi\) on the right),

\[
hw=\arctan\frac{\kappa}{h}+\arctan\frac{\kappa t}{h}.
\]

For a wide gap \(t\simeq1\mp2e^{-\kappa g}\). At fixed frequency \(dh/dk=-k/h\) and \(d\kappa/dk=k/\kappa\), so \(d\arctan(\kappa/h)/dk=k/(h\kappa)\). Linearizing the phase condition about the single guide gives

\[
-\frac kh\left(w+\frac2\kappa\right)\delta k
=\frac{h\kappa}{h^2+\kappa^2}\,\delta t .
\]

With \(\delta t=\mp2e^{-\kappa g}\), solving for \(\delta k\) and differentiating with respect to \(g\) yields, at leading order,

\[
\frac FL\simeq\mp\frac P\omega\,
\frac{2h^2\kappa^2e^{-\kappa g}}{k(h^2+\kappa^2)(w+2/\kappa)} .
\]

The two parities then have equal and opposite forces at equal power, with range \(1/\kappa\).

## Two suspended gallium nitride beams

Take two GaN beams 300 nm wide, 1000 nm high and 30 µm long, with a 100 nm gap, core index 2.30 and 10 mW at 1550 nm in the even TE mode. The electric field is vertical, parallel to the facing walls. The slab model gives \(n_{\rm eff}=1.980\) and \(\partial n_{\rm eff}/\partial g=-0.8805\ \mu{\rm m}^{-1}\) at fixed frequency. Since \(P/c=33.4\) pN,

\[
\frac FL=33.4\ {\rm pN}\times(-0.8805\ \mu{\rm m}^{-1})=-29.4\ {\rm pN}/\mu{\rm m},
\]

or −881 pN over the full length.

The photon form gives the same force. With group index \(n_g=c/v_g=2.237\), material dispersion neglected, the stored energy is \(U=Pn_gL/c=2.24\) fJ, or \(N=1.75\times10^4\) photons. At fixed \(k\), the frequency rises by 76.1 GHz per nm of gap. Multiplication by Planck's constant gives −50.5 fN per photon, and \(N\) times this is again −881 pN. In the numerical output, the line for this frequency slope is wrongly labelled THz/nm; its value is in GHz/nm, as the force per photon confirms.

At fixed power and frequency, the forces per length in pN/µm are:

| Gap (nm) | Even | Odd |
|---:|---:|---:|
| 50 | −42.0 | 53.8 |
| 100 | −29.4 | 41.1 |
| 200 | −15.4 | 21.7 |
| 400 | −4.7 | 5.6 |

The odd force is the larger throughout this table, by a factor of about 1.2 to 1.4, so the wide-gap formula is not yet accurate here. Between 900 and 1100 nm the even force decays at 6.22 µm⁻¹, close to the single-guide \(\kappa=6.25\) µm⁻¹.

The material values are rough typical ones for GaN, but the tall cross-section was chosen to suit the slab model. Real beams break its assumption of unlimited height. An effective-index estimate lowers the force by about 7 %, but it does so with a reduced core index, which weakens the index step at the facing walls. In a real beam that step keeps its full size, and the estimate gets the sign of the correction wrong. A full vector mode calculation of the 300 nm by 1000 nm cross-sections gives \(n_{\rm eff}\approx1.84\) and about −31 pN/µm, some 5 % stronger than the slab value. The slab numbers above describe the real beams only approximately. Raising the index by a rough birefringence of 0.04 increases the force by about 2 %. Two photons of 0.80 eV cannot bridge the band gap of roughly 3.4 eV, so two-photon absorption is absent in the ideal crystal.

Other effects can be compared with the optical force at this gap and power:

- **Casimir attraction:** about 2.3 pN/µm, or 8 % of the optical force, estimated for half-spaces of constant permittivity. It remains when the light is off.
- **Deflection:** about 0.09 nm at the middle of each clamped beam, for a Young's modulus of 300 GPa and no built-in stress. Thermal motion at 300 K is about 0.03 nm rms.
- **Heating:** about 0.6 K if a propagation loss of 2 dB/cm is entirely absorbed, the heat conductivity is 150 W/(m K), and heat leaves only through the beam ends, held at a fixed temperature.

The lowest mechanical frequency is about 2.4 MHz, while the even and odd modes are 24 THz apart at fixed \(k\). Their ratio, \(10^{-7}\), places this motion far inside the adiabatic regime. A less favourable condition is the purity of the mode: light launched into one beam alone excites both parities, and then neither column of the table gives the force.

## Numbers as computed

```
Largest relative mismatch, energy form vs stress: 3.7e-06
Largest relative mismatch, power form vs stress: 4.9e-06
Largest relative mismatch, P = v_g U/L: 9.0e-09
Ramp of gap: 100 to 300 nm at fixed k
Ramp: relative frequency change 4.423 %
Slow ramp (60 periods): energy change 4.422 %
Slow ramp: change of U/omega -0.0005 %
Sudden ramp (0.02 period): energy change 0.796 %
Sudden ramp: change of U/omega -3.473 %
Wavelength 1550 nm, core index 2.30
Beam width 300 nm, height 1000 nm
Gap 100 nm, length 30 um, power 10 mW
Vacuum wavenumber k0 4.0537 1/um
Mode wavevector k 8.0264 1/um
Effective index (even TE) 1.9800
Group index (even TE) 2.2366
d n_eff/d gap at fixed omega -0.8805 1/um
(d omega/d gap)/2pi at fixed k 76.1420 THz/nm
Stored energy 2.238 fJ
Photon number 1.7464e+04
Force per photon -50.4522 fN
Force per length -29.370 pN/um
Total force -881.10 pN
Gap 50 nm: even -41.994, odd 53.764 pN/um
Gap 100 nm: even -29.370, odd 41.100 pN/um
Gap 200 nm: even -15.445, odd 21.726 pN/um
Gap 400 nm: even -4.660, odd 5.630 pN/um
Single-guide decay constant kappa 6.2539 1/um
Force decay rate between 900 and 1100 nm 6.2240 1/um
Even-odd splitting at fixed k 24.314 THz
Rough inputs: Young 300 GPa, density 6100 kg/m3
Rough inputs: heat conductivity 150 W/(m K)
Rough inputs: loss 2 dB/cm, birefringence 0.04
Mechanical frequency 2.403 MHz
Mechanical frequency / even-odd splitting 9.9e-08
Vertical slab index for finite height 2.1779
Force change from finite height -6.6 %
Force change for index raised by birefringence 1.9 %
Mid-beam deflection, each beam 0.0918 nm
Thermal rms motion at 300 K, each beam 0.0294 nm
Casimir attraction per length 2.291 pN/um
Power lost along beams 13.81 uW
Temperature rise if all loss is absorbed 0.575 K
Photon energy 0.800 eV
Rough GaN band gap 3.4 eV
```
